# The Drummond–Walls steady state of the driven Kerr cavity

## Premises

**Lecturer:** Take one bosonic mode of frequency $\omega_c$, with $[a,a^\dagger]=1$, driven coherently at frequency $\omega_L$. We adopt the rotating-wave approximation and work in the frame rotating at $\omega_L$, where

$$H/\hbar=-\Delta\,a^\dagger a+\frac U2\,a^{\dagger2}a^2+Fa^\dagger+F^*a. \tag{1}$$

Here $\Delta=\omega_L-\omega_c$ is the detuning, $U>0$ the Kerr interaction and $F\neq0$ the drive amplitude, all in units of angular frequency. The mode loses quanta at a rate $\kappa>0$ to a Markovian reservoir at zero temperature:

$$\dot\rho=\mathcal L\rho=-\frac i\hbar[H,\rho]+\kappa\left(a\rho a^\dagger-\tfrac12a^\dagger a\rho-\tfrac12\rho a^\dagger a\right). \tag{2}$$

We take the evolution $T_t=e^{t\mathcal L}$ to preserve positivity and trace, and we admit states whose moments $M_{jk}=\mathrm{Tr}(\rho\,a^{\dagger j}a^k)$ are all finite. Our aim is every $M_{jk}$ in the steady state. Abbreviate

$$c=\frac{\Delta+i\kappa/2}{U},\qquad f=\frac FU,\qquad p=-2c,\qquad b=-2f.$$

**Student:** Why not write the equation for $\langle a\rangle$ and set its derivative to zero?

**Lecturer:** Because it does not close. Equation (2) gives

$$\frac{d\langle a\rangle}{dt}=iU\left(cM_{01}-M_{12}-f\right), \tag{3}$$

and the equation for $M_{12}$ contains $M_{23}$, and so on. If you replace $a$ by a number $\alpha$, the stationary condition becomes $(c-|\alpha|^2)\alpha=f$. Its squared modulus is the mean-field equation for $n_{\rm mf}=|\alpha|^2$:

$$n_{\rm mf}\left[(\Delta-Un_{\rm mf})^2+\frac{\kappa^2}{4}\right]=|F|^2. \tag{4}$$

**Student:** That cubic can have three positive roots. So I expect several steady states.

**Lecturer:** The replacement does not follow from (2). We shall construct a steady state of (2), prove that there is no second one, and then find the roots of (4) inside it.

## From operators to a Fokker–Planck equation

**Lecturer:** For two independent complex numbers $\alpha$ and $\beta$ define

$$\Lambda(\alpha,\beta)=e^{-\alpha\beta}\,e^{\alpha a^\dagger}|0\rangle\langle0|e^{\beta a}.$$

This operator is analytic in both variables. Its trace is one, because $\langle0|e^{\beta a}e^{\alpha a^\dagger}|0\rangle=e^{\alpha\beta}$. The commutator $[a,e^{\alpha a^\dagger}]=\alpha e^{\alpha a^\dagger}$ and differentiation of the definition give four rules:

$$a\Lambda=\alpha\Lambda,\qquad \Lambda a^\dagger=\beta\Lambda,\qquad a^\dagger\Lambda=(\beta+\partial_\alpha)\Lambda,\qquad \Lambda a=(\alpha+\partial_\beta)\Lambda.$$

We seek the state in the complex-$P$ form, with one contour in the $\alpha$ plane and one in the $\beta$ plane:

$$\rho=\int\! d\alpha\int\! d\beta\;P(\alpha,\beta)\,\Lambda,\qquad M_{jk}=\int\! d\alpha\int\! d\beta\;P\,\beta^j\alpha^k. \tag{5}$$

The second formula follows from the first two rules and $\mathrm{Tr}\,\Lambda=1$.

**Student:** You have not shown that every state has this form.

**Lecturer:** I need just one such state that solves $\mathcal L\rho=0$, since the uniqueness proof will not use the representation. Apply the rules to each term of (2):

$$[a^\dagger a,\Lambda]=(\alpha\partial_\alpha-\beta\partial_\beta)\Lambda,$$

$$[a^{\dagger2}a^2,\Lambda]=\left(2\alpha^2\beta\,\partial_\alpha+\alpha^2\partial_\alpha^2-2\alpha\beta^2\partial_\beta-\beta^2\partial_\beta^2\right)\Lambda,$$

$$[Fa^\dagger+F^*a,\Lambda]=(F\partial_\alpha-F^*\partial_\beta)\Lambda,$$

$$a\Lambda a^\dagger-\tfrac12a^\dagger a\Lambda-\tfrac12\Lambda a^\dagger a=-\tfrac12(\alpha\partial_\alpha+\beta\partial_\beta)\Lambda.$$

In each line the terms without derivatives have cancelled. Adding the lines with their coefficients gives

$$\mathcal L\Lambda=iU\left[(c\alpha-\alpha^2\beta-f)\partial_\alpha-\tfrac12\alpha^2\partial_\alpha^2\right]\Lambda-iU\left[(c^*\beta-\alpha\beta^2-f^*)\partial_\beta-\tfrac12\beta^2\partial_\beta^2\right]\Lambda.$$

Insert this in (5) and integrate by parts. Provided that the boundary terms vanish, $\rho$ obeys (2) when $P$ obeys the Fokker–Planck equation

$$\partial_tP=-\partial_\alpha J_\alpha-\partial_\beta J_\beta, \tag{6}$$

with the currents

$$J_\alpha=iU\left[(c\alpha-\alpha^2\beta-f)P+\tfrac12\partial_\alpha(\alpha^2P)\right],$$

$$J_\beta=-iU\left[(c^*\beta-\alpha\beta^2-f^*)P+\tfrac12\partial_\beta(\beta^2P)\right].$$

No derivative has been dropped: the interaction in (1) contains two creation operators, so the expansion stops at second order.

## The potential solution

**Student:** Your diffusion coefficient is $-iU\alpha^2$. That cannot describe the spreading of a probability.

**Lecturer:** $P$ is a complex weight, and the positivity we owe is that of $\rho$, which we shall check. For a stationary solution, try to make each current vanish separately. Dividing $J_\alpha=0$ by $\alpha^2P$ and $J_\beta=0$ by $\beta^2P$ gives

$$\partial_\alpha\ln(\alpha^2\beta^2P)=\frac p\alpha+2\beta-\frac b{\alpha^2},\qquad \partial_\beta\ln(\alpha^2\beta^2P)=\frac{p^*}\beta+2\alpha-\frac{b^*}{\beta^2}.$$

**Student:** Those are two equations for one function. Why should they be compatible?

**Lecturer:** They are compatible if the mixed derivatives agree, which is the potential condition. The $\beta$ derivative of the first right-hand side is 2, and so is the $\alpha$ derivative of the second. Integration then gives, with a constant $\mathcal N$,

$$P=\mathcal N\,\alpha^{p-2}\beta^{p^*-2}\exp\left(2\alpha\beta+\frac b\alpha+\frac{b^*}\beta\right). \tag{7}$$

**Student:** It has an essential singularity at the origin, and for $\beta=\alpha^*$ it grows like $e^{2|\alpha|^2}$. What became of the vanishing boundary terms?

**Lecturer:** The contours secure them. Put $\alpha=b/\tau$ and $\beta=b^*/\tau'$. Let $\tau$ and $\tau'$ each run along a Hankel contour, which comes from $-\infty$ below the negative real axis, circles the origin anticlockwise and returns above the axis. Keep $|\tau|,|\tau'|\ge1$, and define $\alpha^p=b^p\tau^{-p}$ with the principal branch, and likewise $\beta^{p^*}$.

Then $\alpha$ and $\beta$ are bounded, so $e^{2\alpha\beta}$ and $\Lambda$ are bounded too. At the ends of the contours $e^{b/\alpha}=e^\tau$ and $e^{b^*/\beta}=e^{\tau'}$ fall faster than any power grows. All boundary terms therefore vanish, and (7) gives $\mathcal L\rho=0$.

## The moments

**Lecturer:** We use Hankel's formula, valid for every complex $\nu$ on this contour:

$$\frac1{2\pi i}\int d\tau\,\tau^{-\nu}e^\tau=\frac1{\Gamma(\nu)}.$$

Since $d\alpha=-b\,d\tau/\tau^2$, for each integer $k\ge0$

$$\int d\alpha\,\alpha^{p-2+k}e^{b/\alpha}=-b^{p+k-1}\int d\tau\,\tau^{-p-k}e^\tau=-\frac{2\pi i\,b^{p+k-1}}{\Gamma(p+k)}=C\,u_k.$$

Here $C=-2\pi i\,b^{p-1}/\Gamma(p)$ and

$$u_k=\frac{b^k}{(p)_k},\qquad (p)_k=p(p+1)\cdots(p+k-1),\qquad (p)_0=1.$$

The $\beta$ integral with the power $\beta^{p^*-2+j}$ gives $C'u_j^*$ in the same way, with another constant $C'$.

**Student:** And if $p$ lands on a pole of the gamma function?

**Lecturer:** It cannot, because $\mathrm{Im}\,p=-\kappa/U\neq0$. Hence $C$ and $C'$ are nonzero. Moreover $|p+r|\ge\kappa/U$ for every integer $r$, which gives the bound

$$|u_k|\le R^k,\qquad R=\frac{2|F|}{\kappa}.$$

Now expand $e^{2\alpha\beta}$ in (7). The series converges uniformly on the bounded contours, so we integrate term by term, and each term is a product of an $\alpha$ integral and a $\beta$ integral. Choosing $\mathcal N=1/(CC'Z)$ so that $M_{00}=1$, we get

$$M_{jk}=\frac1Z\sum_{m=0}^\infty\frac{2^m}{m!}\,u_{j+m}^*u_{k+m},\qquad Z=\sum_{m=0}^\infty\frac{2^m}{m!}|u_m|^2. \tag{8}$$

The bound on $u_k$ makes all these sums converge. Next use $(p)_{k+m}=(p)_k(p+k)_m$, the relation $2|b|^2=8|f|^2$ and the definition

$${}_0F_2(\mu,\nu;z)=\sum_{m=0}^\infty\frac{z^m}{m!\,(\mu)_m(\nu)_m}.$$

Equation (8) becomes the Drummond–Walls formula:

$$\boxed{\langle a^{\dagger j}a^k\rangle=\frac{(-2f^*)^j(-2f)^k}{(-2c^*)_j(-2c)_k}\;\frac{{}_0F_2(j-2c^*,\,k-2c;\,8|f|^2)}{{}_0F_2(-2c^*,\,-2c;\,8|f|^2)}} \tag{9}$$

**Student:** I distrust the signs. Does this give the linear cavity when $U\to0$?

**Lecturer:** Each factor of $u_k$ is $b/(p+r)=2F/(2\Delta+i\kappa-Ur)$, which tends to $\alpha_0=F/(\Delta+i\kappa/2)$. The bound $R^k$ does not depend on $U$, so we may take the limit inside (8), and $M_{jk}\to\alpha_0^{*j}\alpha_0^k$. These are the moments of a coherent state, and $\alpha_0$ is the stationary solution of (3) in that limit.

**Student:** You still owe me positivity.

**Lecturer:** In the Fock basis $\langle n|\Lambda|m\rangle=e^{-\alpha\beta}\alpha^n\beta^m/\sqrt{n!\,m!}$. The first factor turns $e^{2\alpha\beta}$ into $e^{\alpha\beta}$, and the same integrals give

$$\langle n|\rho|m\rangle=\frac1Z\sum_{l=0}^\infty\frac{u_{n+l}\,u_{m+l}^*}{l!\,\sqrt{n!\,m!}}.$$

Thus $\rho=Z^{-1}\sum_l|\chi_l\rangle\langle\chi_l|/l!$ with $\langle n|\chi_l\rangle=u_{n+l}/\sqrt{n!}$, which is a sum of positive operators. Its trace is one, because $\sum_{n+l=s}1/(n!\,l!)=2^s/s!$ reproduces the series for $Z$.

## Uniqueness

**Student:** You chose zero currents, and you chose the contours. Other choices might give other steady states.

**Lecturer:** We exclude that in three steps, starting from (2). The first step bounds the moments of any steady state. The detuning and interaction terms commute with $a^{\dagger k}a^k$, so

$$\frac{dM_{kk}}{dt}=-k\kappa M_{kk}+2k\,\mathrm{Im}\left(FM_{k,k-1}\right).$$

Set the left side to zero and use the Cauchy–Schwarz inequality $|M_{k,k-1}|^2\le M_{kk}M_{k-1,k-1}$. This gives $M_{kk}\le R^2M_{k-1,k-1}$, and by induction

$$M_{kk}\le R^{2k}. \tag{10}$$

For the second step, suppose that $\rho_1\neq\rho_2$ are both steady. Their difference $X$ is Hermitian, traceless and nonzero. It therefore splits as $X=X_+-X_-$, where $X_\pm$ are nonzero positive operators supported on orthogonal subspaces $V_\pm$. Let $\Pi$ project on $V_+$. From $T_tX=X$ we have

$$\mathrm{Tr}\,X_+=\mathrm{Tr}(\Pi\,T_tX_+)-\mathrm{Tr}(\Pi\,T_tX_-).$$

The first term on the right is at most $\mathrm{Tr}\,X_+$, and the subtracted term is nonnegative. The first term must then equal $\mathrm{Tr}\,X_+$, so $T_tX_+$ stays supported in $V_+$. The same argument applied to $-X$ keeps $T_tX_-$ in $V_-$.

**Student:** Two parts that never mix are just what I meant by several steady states. What forbids them?

**Lecturer:** The loss of quanta does. Expand $T_t$ as a Dyson series in the jump term $\kappa\,a\rho a^\dagger$. Each term of the series maps positive operators to positive operators. The term with $k$ jumps, divided by $(\kappa t)^k/k!$, tends to $a^k\rho\,a^{\dagger k}$ as $t\to0$. When a sum of positive operators is supported in $V_+$, so is each of them.

Take normalised eigenvectors $\psi$ and $\phi$ of $X$, with a positive and a negative eigenvalue respectively. It follows that $a^k\psi$ lies in $V_+$ and $a^j\phi$ in $V_-$, so that

$$\langle\phi|a^{\dagger j}a^k|\psi\rangle=0\qquad\text{for all }j,k\ge0. \tag{11}$$

The third step shows that (11) is impossible. The operator $\sum_l(-1)^la^{\dagger l}a^l/l!$ multiplies a Fock state of $r$ quanta by $\sum_l(-1)^l\binom rl=\delta_{r0}$, so it equals $|0\rangle\langle0|$. Therefore

$$|m\rangle\langle n|=\frac1{\sqrt{m!\,n!}}\sum_{l=0}^\infty\frac{(-1)^l}{l!}\,a^{\dagger(m+l)}a^{n+l}.$$

Placed between $\phi$ and $\psi$, this gives $\langle\phi|m\rangle\langle n|\psi\rangle=0$ for all $m$ and $n$ by (11). Two nonzero vectors cannot satisfy that.

**Student:** You have just summed an infinite series of unbounded operators.

**Lecturer:** The bound (10) permits it. If $X\psi=\lambda\psi$, then $\psi=(\rho_1-\rho_2)\psi/\lambda$. Each of the two states obeys $\|a^k\rho_i\psi\|^2\le\mathrm{Tr}(a^k\rho_i^2a^{\dagger k})\le R^{2k}$, so $\|a^k\psi\|\le2R^k/|\lambda|$, and a bound of the same form holds for $\phi$. With the factor $1/l!$ the series converges absolutely. The steady state is therefore unique among states with finite moments, and (9) describes it.

## The limit of large occupation

**Student:** Then where are my three roots?

**Lecturer:** Introduce the dimensionless quantities

$$N=\frac\kappa U,\qquad \delta=\frac\Delta\kappa,\qquad y=\frac{|F|^2}{N\kappa^2}.$$

Let $N\to\infty$ at fixed $\kappa$, $\delta$ and $y$, so that $U\propto1/N$ and $|F|\propto\sqrt N$. With $x=n_{\rm mf}/N$, equation (4) becomes independent of $N$:

$$h(x)=y,\qquad h(x)=x\left[(x-\delta)^2+\tfrac14\right].$$

Now regard the terms of $Z$ as a probability distribution over an integer $s\ge0$, with weights $w_s=2^s|u_s|^2/(s!\,Z)$. Setting $j=k$ and $s=k+m$ in (8) gives $M_{kk}=2^{-k}\sum_sw_s\,s(s-1)\cdots(s-k+1)$. The mean occupation and the equal-time second-order correlation are then

$$\bar n=M_{11}=\tfrac12\langle s\rangle_w,\qquad g^{(2)}=\frac{M_{22}}{\bar n^2}=\frac{\langle s(s-1)\rangle_w}{\langle s\rangle_w^2}. \tag{12}$$

The first relation tells us to identify $x=s/(2N)$. Since $|f|^2=N^3y$ and $p=-2N\delta-iN$, successive weights have the ratio

$$\frac{w_{s+1}}{w_s}=\frac{8|f|^2}{(s+1)\,|p+s|^2}=\frac{y}{\left(x+\frac1{2N}\right)\left[(x-\delta)^2+\frac14\right]}. \tag{13}$$

For large $N$ this tends to $y/h(x)$. The weights rise where $h<y$ and fall where $h>y$, so your roots mark the peaks and troughs of a single distribution.

**Student:** With two peaks, which one counts?

**Lecturer:** Sum the logarithms of (13), starting from $w_0=1/Z$. Stirling's formula handles the product of the factors $s+1$, and the smooth positive bracket gives a Riemann sum with step $1/(2N)$. On any bounded interval of $x$,

$$\ln(Zw_s)=2N\,\Phi(x)+O(\ln N),\qquad \Phi(x)=\int_0^x\ln\frac{y}{h(x')}\,dx'. \tag{14}$$

Carrying out the integral gives

$$\Phi(x)=x\ln\frac yx+3x-G(x-\delta)+G(-\delta),\qquad G(v)=v\ln\left(v^2+\tfrac14\right)+\arctan2v.$$

A bounded interval holds a number of terms proportional to $N$. At large $x$ the ratio (13) is below $1/2$, so a geometric series bounds the tail. Any region where $\Phi$ lies a fixed amount below its maximum thus has a weight exponentially small in $N$. If the global maximum is at a single point $x_*$, then

$$\frac{\ln Z}{2N}\to\Phi(x_*),\qquad \frac{\bar n}N\to x_*,\qquad g^{(2)}\to1.$$

Because $\Phi'=\ln(y/h)$, the maxima are the points where $h$ crosses $y$ upwards. The derivative $h'=3x^2-4\delta x+\delta^2+\frac14$ vanishes at

$$x_\pm=\frac{2\delta\pm\sqrt{\delta^2-3/4}}{3}.$$

For $\delta\le\sqrt3/2$, the function $h$ increases on $x>0$, and $x_*$ varies continuously with $y$. For $\delta>\sqrt3/2$ there is a window $h(x_+)<y<h(x_-)$ with three roots $x_1<x_2<x_3$. The outer two are maxima of $\Phi$, and their heights differ by

$$S(y)=\Phi(x_3)-\Phi(x_1)=\int_{x_1}^{x_3}\ln\frac y{h(x)}\,dx. \tag{15}$$

The integrand vanishes at both limits, so $dS/dy=(x_3-x_1)/y>0$. At the lower edge of the window $x_2$ merges with $x_3$, so $h\ge y$ throughout the integral and $S<0$. At the upper edge $x_2$ merges with $x_1$ and $S>0$. Hence $S$ has one zero, $y_c$. The limit of $\bar n/N$ is $x_1$ below $y_c$ and $x_3$ above it.

**Student:** But (9) is smooth in the drive. How can it jump, and why call the jump first order?

**Lecturer:** At finite $N$ it does not jump. The term $Zw_s$ is proportional to $y^s$, so $Z$ is an entire function of $y$, positive for $y>0$, and

$$\frac{\bar n}N=y\,\frac{\partial}{\partial y}\,\frac{\ln Z}{2N}$$

is analytic for $y>0$. The limit of $\ln Z/(2N)$, however, is the larger of $\Phi(x_1)$ and $\Phi(x_3)$. That function is continuous at $y_c$, while its first derivative with respect to $\ln y$ jumps by $x_3-x_1$. A discontinuous first derivative is what we mean by a first-order transition.

The slope of $S$ also gives the width of the step. To leading order in $N$, the ratio of the two peak weights changes by a factor $e$ when $\ln y$ changes by

$$\varepsilon=\frac1{2N(x_3-x_1)}, \tag{16}$$

with the roots taken at $y_c$. The step sharpens as $1/N$, while the state is unique at every finite $N$.

## A polariton micropillar

**Student:** Is the step sharp at a finite interaction strength?

**Lecturer:** Model a polariton micropillar as a single mode obeying (1) and (2), with $U/\kappa$ = 0.01, so that $N$ = 100. Take an assumed detuning $\delta$ = 1.5 and an assumed linewidth $\hbar\kappa$ = 0.1 meV. The numbers that follow belong to this model.

The window of three roots runs from $y$ = 0.364 to $y$ = 0.636. Solving $S(y)=0$ with (15) gives $y_c$ = 0.4903, which corresponds to $|F|/\kappa$ = 7.00, or $\hbar|F|$ = 0.700 meV. The outer roots there are $x_1$ = 0.283 and $x_3$ = 1.70, and (16) gives $\varepsilon$ = 0.00354. We evaluate (12) at five drive strengths, using Stirling's series for the weights and an integral for the sum over $s$.

| $y/y_c$ | Lower root $Nx_1$ | Upper root $Nx_3$ | $\bar n$ | $g^{(2)}$ |
|---|---|---|---|---|
| 0.90 | 24.0 | 163.9 | 24.1 | 1.010 |
| 1.00 | 28.3 | 169.7 | 49.5 | 2.028 |
| 1.01 | 28.8 | 170.2 | 133.8 | 1.209 |
| 1.02 | 29.3 | 170.7 | 167.6 | 1.012 |
| 1.10 | 33.6 | 174.4 | 174.3 | 0.998 |

**Student:** At $y_c$ the occupation is not halfway between the roots, and $g^{(2)}$ is not one.

**Lecturer:** The condition $S=0$ equates the terms proportional to $N$ in the logarithms of the two peak weights. The remainder in (14) can displace the midpoint in $\ln y$ by an amount of order at most $(\ln N)/N$. Here the occupation passes the midpoint between the second and third rows.

As for the correlation, (12) can be written $g^{(2)}=1+(\mathrm{Var}_w\,s-\langle s\rangle_w)/\langle s\rangle_w^2$. When both peaks carry weight, their separation makes the variance of order $N^2$, which raises $g^{(2)}$ to 2.03 at $y_c$.

In the first row $\bar n$ agrees with the lower root to within one percent, and in the last row it agrees as closely with the upper root. The mean-field equation has three roots in every row, while the unique steady state goes from 49.5 to 167.6 polaritons as $|F|^2$ rises by 2 percent from the transition point.